# Charge compensation of polar slabs built from alternating charged planes

## The situation

A zinc oxide film growing along its polar axis by atomic layer deposition ends in zinc on one face and oxygen on the other. A slab calculation of a surface reaction on such a film starts from the same structure: planes of positive and negative ions in alternation. If every plane keeps its bulk charge, the potential difference between the two faces grows by the same amount with each repeat unit added. The calculation then has no thick-slab limit, and the work needed to carry a charge from one side of the slab to the other depends on how many layers were included.

How much charge must the outermost planes lose to stop this growth, and what remains afterwards?

## The model and its conventions

Take $N$ bilayers stacked along $z$. Each has a plane of charge density $-\sigma$ below and one of $+\sigma$ above, a distance $R_1$ apart. The next bilayer begins $R_2$ higher, so the repeat length is $R=R_1+R_2$. The planes are rigid and laterally uniform, and $\sigma>0$. The crystal is cut between bilayers, so the outermost spacing at each face is $R_1$.

Change the lowest plane to $-\lambda\sigma$ and the highest to $+\lambda\sigma$. Both must change by the same factor, because otherwise the slab would carry a net charge. All other planes keep $\pm\sigma$.

## The fields

A uniform sheet of density $q$ produces a field $q/(2\varepsilon_0)$ pointing away from it on either side. At a height $z$ between planes, let $Q$ be the total charge per area below. The slab is neutral, so the charge above is $-Q$. The two parts add:

$$E=\frac{Q}{2\varepsilon_0}-\frac{(-Q)}{2\varepsilon_0}=\frac{Q}{\varepsilon_0}.$$

Now count upwards. Above the lowest plane $Q=-\lambda\sigma$. Passing the next plane adds $\sigma$ and gives $Q=(1-\lambda)\sigma$. The plane after that subtracts $\sigma$ and restores $-\lambda\sigma$. Hence

$$E_1=-\frac{\lambda\sigma}{\varepsilon_0}\ \text{(gaps }R_1),\qquad E_2=\frac{(1-\lambda)\sigma}{\varepsilon_0}\ \text{(gaps }R_2).$$

Above the top plane $Q=0$, so there is no field outside the slab.

## The condition for a bounded potential

There are $N$ gaps of width $R_1$ and $N-1$ of width $R_2$. The potential above the slab minus that below is

$$\Delta\phi=-\int E\,dz=\frac{\sigma}{\varepsilon_0}\left[N\lambda R_1-(N-1)(1-\lambda)R_2\right].$$

Collect the terms proportional to $N$:

$$\Delta\phi=\frac{\sigma}{\varepsilon_0}\left\{N\left[\lambda R_1-(1-\lambda)R_2\right]+(1-\lambda)R_2\right\}.$$

The square bracket equals $\lambda(R_1+R_2)-R_2$. For a factor $\lambda$ that does not depend on $N$, the step stays bounded if and only if this bracket vanishes:

$$\boxed{\lambda=\frac{R_2}{R_1+R_2}}$$

The field $E_1$ acting over $R_1$ then cancels $E_2$ acting over $R_2$. The microscopic field still alternates, but its average over a repeat is zero.

Three cases show what the formula says.

- With unaltered ends, $\lambda=1$ and $\Delta\phi=N\sigma R_1/\varepsilon_0$. This is the divergence.
- For equal spacings, $\lambda=1/2$. For $R_1\ll R_2$ the bilayers are nearly dipole-free, and $\lambda$ approaches 1.
- If the cut leaves $R_2$ as the outermost spacing, the two lengths exchange roles and the factor is $R_1/(R_1+R_2)$. The boxed result therefore belongs to a termination, not to the crystal alone.

## What remains after compensation

At the boxed value $1-\lambda=R_1/R$, and the part independent of $N$ survives:

$$\Delta\phi=\frac{\sigma}{\varepsilon_0}\,\frac{R_1R_2}{R}.$$

Since $R_1R_2/R=\lambda R_1$, this is the potential rise across a single $R_1$ gap. Each such rise is undone by the following $R_2$ gap, except the last, which has no $R_2$ gap after it. The divergence has been removed, but the dipole has not.

To make the dipole vanish at finite $N$, set the whole step to zero:

$$N\lambda_NR_1+(N-1)\lambda_NR_2=(N-1)R_2,$$

$$\lambda_N=\frac{(N-1)R_2}{NR_1+(N-1)R_2}.$$

The denominator is $NR-R_2$. The distance from the thick-slab value is therefore

$$\frac{R_2}{R}-\lambda_N=\frac{R_2\left[(NR-R_2)-(N-1)R\right]}{R(NR-R_2)}=\frac{R_1R_2}{R(NR-R_2)},$$

which falls as $1/N$. A thickness-dependent factor can thus also keep the step bounded, provided it approaches $R_2/R$ at least this fast.

## Where the compensating charge may sit

For a neutral slab the step equals $m/\varepsilon_0$, where $m=\sum_i q_iz_i$ is the dipole per area. This follows by integrating $-\int Q\,dz$ by parts: the boundary terms vanish because $Q=0$ outside, and $\int z\,(dQ/dz)\,dz=m$ is left.

Leave all crystal planes at $\pm\sigma$. Put a charge $+\delta\sigma$ at height $h_L$ below the lowest plane and $-\delta\sigma$ at height $h_H$ above the highest. The crystal has thickness $NR-R_2$, so

$$m=\sigma\left[NR_1-\delta(NR-R_2)-\delta(h_L+h_H)\right].$$

The growth with $N$ stops when $\delta=R_1/R=1-\lambda$. This is the same amount as before. The heights enter only the constant part:

$$m=\sigma\frac{R_1R_2}{R}-\sigma\frac{R_1}{R}(h_L+h_H).$$

Adsorbed ions, missing surface ions or electrons in surface states can therefore all remove the divergence, if they supply $(1-\lambda)\sigma$ per face within a fixed distance of it. They differ in the dipole that is left.

## The periodic supercell

A plane-wave calculation repeats the slab with period $C$, and the potential must repeat too. An isolated slab has a step $m/\varepsilon_0$. A uniform field $E_p$ changes the potential by $-E_pC$ over one period. Periodicity requires

$$\frac{m}{\varepsilon_0}-E_pC=0,\qquad E_p=\frac{m}{\varepsilon_0C}.$$

This artificial field is present in both vacuum and slab, even when $\lambda=R_2/R$. A dipole correction, which places an opposite potential step in the vacuum, removes it. Correct surface charge and a dipole correction solve two different problems.

## From uniform planes to ions

Real planes consist of ions. Consider a plane with one point ion of charge $q$ per cell of area $A$. A lateral Fourier component of wave number $G$ obeys $\phi''=G^2\phi$ away from the plane and decays as $e^{-G|z|}$. The jump of $-\phi'$ across the plane is $q/(\varepsilon_0A)$, so the amplitude is $q/(2\varepsilon_0AG)$. Such terms do not change the plane-averaged potential or the condition on $\lambda$, but they do act on individual ions.

Zincblende cut along (111) shows this well. One bond of each ion lies along $z$ and the other three are tilted, with a projection of one third of the bond length. Thus $R_2=3R_1$ and $\lambda=3/4$. An ion in bulk zincblende has tetrahedral symmetry, which allows no preferred direction, so the field at its site must vanish when the mean field is zero.

The uniform parts alone do not give this. At a cation they contribute the average of the two adjacent gap fields:

$$\frac{E_1+E_2}{2}=\frac{(1-2\lambda)\sigma}{2\varepsilon_0}=-\frac{\sigma}{4\varepsilon_0}\quad\text{at }\lambda=\tfrac34.$$

The lateral terms from neighbouring planes must supply $+\sigma/(4\varepsilon_0)$. Summing the Fourier terms of all planes for point ions in a slab of 14 bilayers gives a total of zero to rounding error at an interior ion. With unaltered ends the same sum gives $-0.2500\,\sigma/\varepsilon_0$, which is the mean field $-\sigma R_1/(\varepsilon_0R)$ for these spacings.

## Partial charges and the number of adsorbates

The ions of an oxide are not fully ionic. Let the formal charges be $\pm Z$ in units of $e$ per surface cell, and let each bond move $x$ electrons from anion to cation. With four bonds per ion, the bulk plane charge falls to $Z-4x$. Which charge should be used to count adsorbates?

Per cell, three bonds span each $R_1$ gap and one spans each $R_2$ gap. In the $R_1$ gap electrons move up, from the lower anion to the upper cation, and change the dipole by $-3xR_1$. In the $R_2$ gap they move down and change it by $+xR_2$. Let $w$ be the external charge per cell, added below and subtracted above. It must balance the dipole of one repeat:

$$wR=ZR_1-3xR_1+xR_2,$$

$$w=\frac{ZR_1+x(R_2-3R_1)}{R}.$$

The lowest plane has three bonds instead of four, so its final charge is $-(Z-3x-w)$. Insert $w$:

$$Z-3x-w=\frac{(Z-3x)(R_1+R_2)-ZR_1-xR_2+3xR_1}{R}=(Z-4x)\frac{R_2}{R}.$$

The scaling rule thus holds for the net plane charge in this bond model. The external charge is a different quantity, because the broken bond has already changed the outer plane. For $R_2=3R_1$ the external charge is $w=Z/4$, whatever $x$ is. With $Z=2$ this is half an elementary charge per cell. In ionic counting it corresponds to half a monolayer of H⁺ on the oxygen face and half a monolayer of OH⁻ on the zinc face.

## Worked example: a ZnO-like slab

Take rough typical values for wurtzite ZnO: $a=0.325$ nm, $R_1=0.061$ nm, $R_2=0.199$ nm and $Z=2$. The cell area is $A=\sqrt3a^2/2=0.09147$ nm², and $\sigma=2e/A=350.3$ μC/cm². Then

$$\lambda=\frac{0.199}{0.260}=0.765,\qquad Z(1-\lambda)=0.469.$$

Each face must lose 0.469 $e$ per cell, or 82.2 μC/cm². The potential steps, without dielectric screening, are as follows.

| Bilayers | Unaltered (V) | Compensated (V) |
|---:|---:|---:|
| 1 | 24.1 | 18.5 |
| 5 | 120.7 | 18.5 |
| 20 | 482.7 | 18.5 |

The unaltered step grows by $\sigma R_1/\varepsilon_0=24.1$ V per bilayer. The compensated step stays at $0.7654\times24.13=18.47$ V, which rounds to 18.5 V. For ten bilayers, zero dipole would need $\lambda_{10}=0.746$ instead of 0.765.

The constant 18.5 V belongs to sharp planes with full formal charges and is not a prediction of a work-function difference. With $x=0.2$ the net plane charge is 1.2 $e$ per cell, and the step falls in proportion to $0.6\times18.5=11.1$ V. In a supercell of length 4.0 nm, the formal-charge dipole leaves a field of $18.5/4.0=4.62$ V/nm, or 46.2 MV/cm, if the slab is not polarizable. In a polarizable slab the same plane charges leave a smaller field, in the vacuum as well, because the polarization also screens the slab's dipole.

## How the model compares with a real film

**Screening and charge transfer.** The unaltered mean field is 928 MV/cm. With an electronic permittivity of about 3.7 it is still 251 MV/cm, against a rough breakdown field of 3 MV/cm. The potential drop would reach a gap of 3.4 eV within 0.136 nm, less than one repeat. A macroscopic permittivity is unreliable at that length, but the conclusion has a wide margin: at these spacings the frozen charges cannot persist. A film only a few layers thick has another way out. It can flatten its bilayers. For rigid planes the step vanishes as $R_1\to0$ with the plane charges unchanged. With bond charges, electrons moved between layers can leave a step. It vanishes if, across each gap, as many electrons move up as down, for example when cations and anions of one flat layer face their counter-ions in the next in equal numbers. If instead one bond per cell always joins a cation to the anion above it, each gap keeps a dipole $xR$.

In a bare slab that keeps its spacings and its ions, electrons pass from valence states at the oxygen face to conduction states at the zinc face. If the transfer holds the total drop near the gap $E_g$, a slab of thickness $L$ keeps a field of about $E_g/(eL)$. The charge still missing from full compensation is about $\varepsilon_0\varepsilon_rE_g/(eL)$, which vanishes for large $L$. These are low estimates, because filling the bands also costs energy, possibly as much as the gap or more, and this raises the remaining drop. That energy does not grow with $L$, so in thick slabs the missing charge still falls as $1/L$. A self-consistent calculation of a bare slab can therefore approach the required charge by making its faces metallic, which is a poor starting point for a study of an insulating, hydroxylated surface.

**Spacings and covalency.** Half a monolayer of monovalent ions supplies 0.500 $e$ per cell, 0.031 $e$ more than the rigid planes require. With the electronic permittivity, which applies to ions held in place, this excess gives 16.5 MV/cm, and the drop reaches the gap at about 2.1 nm. Covalency with $x=0.2$ raises the required charge to 0.4815 $e$ and cuts the excess to 0.0185 $e$, so the field falls to about 10 MV/cm. If the ions relax and the static permittivity of 8.5 applies, both fields are smaller by the factor $3.7/8.5$. The residual is a small difference between larger quantities. Raising $R_1$ from 0.061 to 0.065 nm at fixed $R$ makes it vanish, and a larger $R_1$ reverses it, so with these rough spacings neither its size nor its sign is reliable. Ideal wurtzite also has $R_2=3R_1$, but it lacks tetrahedral site symmetry, and a further bulk polarization can shift the required charge.

**Lateral structure.** Suppose the adsorbed ions occupy every second close-packed row. The rows are then $\sqrt3a$ apart, and the longest lateral wave has $G=2\pi/(\sqrt3a)$. The mean density is $e/(2A)$, and the vectors $G$ and $-G$ together give a cosine of amplitude

$$2\cdot\frac{e/2}{2\varepsilon_0AG}e^{-Gz}=\frac{e}{2\varepsilon_0AG}e^{-Gz}.$$

Without screening this is 0.49 V at a depth of one repeat, 0.027 V at two and 0.0015 V at three. Treating the coverage as uniform is thus poor for the first bilayer and good from the third.

**Carriers and temperature.** A carrier density of $10^{18}$ cm⁻³ in ten bilayers, 2.60 nm thick if each counts as a full repeat, amounts to 0.042 μC/cm². This is about 0.05% of the charge needed, so doping at this level cannot replace surface compensation in so thin a film. The share is proportional to the density, and $10^{20}$ cm⁻³, which films grown by atomic layer deposition can reach, gives 5%. At the same thickness, a coverage error of 0.01 monolayer on both faces produces 0.61 V with a static permittivity of 8.5. The thermal voltage at 450 K is 0.039 V. Thermal energy alone therefore cannot move the coverage far from its compensating value. A chemical driving force can move it further: in proportion, 1 eV per pair of adsorbed ions, one on each face, shifts it by about 0.017 monolayer. Both this shift and the 0.61 V count only the screened film, for which $L/\varepsilon_r\approx0.3$ nm. The heights of the adsorbed ions add to this length, and a total of 0.3 nm without screening roughly doubles the voltage and halves the shift. Once the drop reaches the gap, electrons can compensate a larger deviation, and electrostatics no longer fixes the coverage.

A growing film need not be in equilibrium. Precursor pulses can leave other coverages, and real polar faces may also compensate by losing ions or forming steps and pits. For a thick film with given spacings and bond charges, the planar model fixes the total charge these changes must supply, as long as space charge from doping is neglected. It does not decide which of them occurs. In a doped film with donor density $n$, a depletion layer whose drop reaches the gap holds $\sqrt{2\varepsilon_0\varepsilon_rE_gn}$, about 1% of the required charge at $10^{18}$ cm⁻³ and 11% at $10^{20}$ cm⁻³.
